**Spin levels and spin-averaged frequency of HD⁺ with N = 0**

For \(H=E_4\,\mathbf s\cdot\mathbf I_p+E_5\,\mathbf s\cdot\mathbf I_d\) (electron, proton and deuteron spins 1/2, 1/2, 1; \(J\) their sum) the levels are \(E_4/4+E_5/2\) for \(J=2\), \(E_4/4-E_5\) for \(J=0\) and \(-(E_4+E_5)/4\pm D/2\) for \(J=1\), with \(D^2=E_4^2-E_4E_5+\tfrac94E_5^2\), and the spin-averaged frequency \(f_{\rm sa}\) is the (5,3,3,1)/12 mean of the four strong lines. The program asserts these eigenvalues, the mixing angle \(\theta\), the sensitivities \(\gamma_4,\gamma_5\), the line strengths and the centroid rules against numerical diagonalization of the 12×12 matrix for random constants, together with the uniqueness of the weights. It also asserts the contact factor 2/3 by quadrature, and that six independent operators, five of them even under time reversal, span those commuting with \(\mathbf J\). The constants \(E_k=\tfrac23\mu_0g_e\mu_Bg_k\mu_N\langle\rho\rangle/h\), with \(\rho\) the electron density at a nucleus, come from a Born–Oppenheimer solution tested against a larger basis, the cusp condition, the separated-atom limit, a Gaussian basis and a finite-difference vibrational solver. The output gives \(E_4=927\) MHz and \(E_5=142\) MHz for \(v=0\), \(f_{\rm sa}=57.4\) THz for \((0,0)\to(1,0)\), and line shifts between −6.9 and +16.2 MHz whose weighted mean vanishes. At this level the two weak lines have zero strength, and a chosen 1% asymmetry of the upper-level constants gives each a strength of \(1.8\times10^{-5}\) out of a total of 12.

## Verification by program

```python
# HD+ rotationless level: H = E4 s.Ip + E5 s.Id (s=1/2, Ip=1/2, Id=1), J = s+Ip+Id, F = s+Ip.
# Result under test: E(J=2)=E4/4+E5/2, E(J=0)=E4/4-E5, E(J=1,+-)=-(E4+E5)/4 +- D/2,
# D^2=E4^2-E4*E5+9/4*E5^2, mixing angle tan(2 theta)=sqrt2*E5/(E4-E5/2). The (5,3,3,1)/12 mean of the
# four strong lines is the spin-averaged frequency f_sa. Ek=(2/3) mu0 ge muB gk muN <rho>/h, where
# rho is the electron density at a nucleus (Born-Oppenheimer). Level order: J=2, 1+, 1-, 0.
import numpy as np
from scipy.constants import physical_constants as pc, mu_0, h, c as clight, m_e, m_p
from scipy.linalg import eigh, eigh_tridiagonal, expm
from scipy.special import roots_laguerre, roots_legendre, eval_laguerre, eval_genlaguerre, eval_legendre
from scipy.interpolate import CubicSpline
from sympy import Rational as Ra
from sympy.physics.quantum.cg import CG
from pyscf import gto
rng = np.random.default_rng(7)

# ---- contact factor 2/3 and vanishing angular averages for N=0
ct, wt = roots_legendre(12); ph = 2*np.pi*np.arange(16)/16
n = np.array([[np.sqrt(1-a*a)*np.cos(b), np.sqrt(1-a*a)*np.sin(b), a] for a in ct for b in ph])
dO = np.repeat(wt, 16)*2*np.pi/16
mom = np.array([0.3, -1.1, 0.7]); rad = 1.7
Avec = np.cross(mom, n)/(4*np.pi*rad**2)          # vector potential over mu0
assert np.allclose((np.cross(n, Avec)*dO[:, None]).sum(0)*rad**2, 2/3*mom, atol=1e-12)
assert np.allclose(np.einsum('k,ki,kj->ij', dO, n, n)*3/(4*np.pi) - np.eye(3), 0, atol=1e-12)

# ---- spin operators
def spin(j):
    m = np.arange(j, -j-1, -1)
    up = np.diag(np.sqrt(j*(j+1)-m[1:]*(m[1:]+1)), 1).astype(complex)
    return [(up+up.T)/2, (up-up.T)/2j, np.diag(m).astype(complex)]
k3 = lambda a, b, d: np.kron(np.kron(a, b), d)
e2, e3 = np.eye(2), np.eye(3)
s = [k3(a, e2, e3) for a in spin(.5)]; Ip = [k3(e2, a, e3) for a in spin(.5)]
Id = [k3(e2, e2, a) for a in spin(1)]
dot = lambda a, b: sum(x@y for x, y in zip(a, b))
J = [a+b+d for a, b, d in zip(s, Ip, Id)]; F = [a+b for a, b in zip(s, Ip)]
J2, F2, SP, SD, PD = dot(J, J), dot(F, F), dot(s, Ip), dot(s, Id), dot(Ip, Id)
Q = SD@PD + PD@SD - 4/3*SP
TR = dot(s, [Ip[(i+1) % 3]@Id[(i+2) % 3] - Ip[(i+2) % 3]@Id[(i+1) % 3] for i in range(3)])
ops = [np.eye(12), SP, SD, PD, Q, TR]
ad = np.vstack([np.kron(a, np.eye(12)) - np.kron(np.eye(12), a.T) for a in J])
ncomm = 144 - np.linalg.matrix_rank(ad, tol=1e-9)
assert ncomm == 6 == np.linalg.matrix_rank(np.array([o.ravel() for o in ops]), tol=1e-9)
U = expm(-1j*np.pi*J[1])
for o, par in zip(ops, [1, 1, 1, 1, 1, -1]):
    assert all(np.allclose(o@a, a@o) for a in J) and np.allclose(o, o.conj().T)
    assert np.allclose(U@o.conj()@U.conj().T, par*o)
assert all(abs(np.trace(o)) < 1e-12 for o in ops[1:])

def coupled(f, j, m):
    hf = [Ra(1, 2), -Ra(1, 2)]
    return np.array([float((CG(hf[0], a, hf[0], b, f, a+b)*CG(f, a+b, 1, d, j, m)).doit())
                     if (a+b+d == m and abs(a+b) <= f) else 0.0
                     for a in hf for b in hf for d in (1, 0, -1)])
for m in (1, 0, -1):
    u1, u0 = coupled(1, 1, m), coupled(0, 1, m)
    assert np.allclose([u1@SD@u1, u0@SD@u0, abs(u1@SD@u0)], [-.5, 0, 2**-.5])
    assert np.allclose([u1@SP@u1, u0@SP@u0, u1@SP@u0], [.25, -.75, 0])
assert np.allclose([coupled(1, j, 0)@SD@coupled(1, j, 0) for j in (0, 2)], [-1, .5])

g = np.array([5, 3, 3, 1.])
def numeric(H):
    w, v = eigh(H + 10*np.linalg.norm(H)*J2)       # sorts eigenvectors by J, then by energy
    P = [v[:, a:b]@v[:, a:b].conj().T for a, b in ((7, 12), (4, 7), (1, 4), (0, 1))]
    return np.array([np.trace(p@H).real for p in P])/g, P
def formula(a, b):
    D = np.sqrt(a*a - a*b + 2.25*b*b)
    E = np.array([a/4+b/2, -(a+b)/4+D/2, -(a+b)/4-D/2, a/4-b])
    x, y = (2*a-b)/(4*D), (4.5*b-a)/(4*D)
    return (E, 0.5*np.arctan2(np.sqrt(2)*b, a-b/2), np.array([.25, -.25+x, -.25-x, .25]),
            np.array([.5, -.25+y, -.25-y, -1]), D)
def check_pair(a, b, a2, b2):
    E, th, g4, g5, D = formula(a, b); H = a*SP + b*SD
    assert np.allclose(np.sort(np.repeat(E, [5, 3, 3, 1])), np.linalg.eigvalsh(H), atol=1e-11*abs(D))
    En, P = numeric(H); Eu, Pu = numeric(a2*SP + b2*SD); tol = 1e-10*D
    assert np.allclose(En, E, atol=tol)
    assert abs(np.trace(P[1]@F2).real/6 - np.cos(th)**2) < 1e-10
    d = 1e-4*D
    assert np.allclose((numeric(H+d*SP)[0]-numeric(H-d*SP)[0])/(2*d), g4, atol=1e-6)
    assert np.allclose((numeric(H+d*SD)[0]-numeric(H-d*SD)[0])/(2*d), g5, atol=1e-6)
    b_inv = 2/3*(En[0]-En[3])
    assert abs(b_inv-b) < tol and abs(-2*(En[1]+En[2])-b_inv-a) < tol
    W = np.array([[np.trace(pu@pl).real for pl in P] for pu in Pu])
    s2 = np.sin(formula(a2, b2)[1]-th)**2
    Wf = np.diag([5, 3-3*s2, 3-3*s2, 1]); Wf[1, 2] = Wf[2, 1] = 3*s2
    assert np.allclose(W, Wf, atol=1e-10)
    sh = Eu[:, None] - En[None, :]; dl = np.diag(sh)
    assert abs((W*sh).sum()) < 10*tol and abs(g@dl) < 10*tol
    off = np.diag(W)@dl/np.trace(W)
    assert abs(off + 3*s2*(dl[1]+dl[2])/(12-6*s2)) < 10*tol
    return dl, W, off, sh
rows = [check_pair(*rng.uniform(-2, 2, 4))[0] for _ in range(12)]
_, sv, vt = np.linalg.svd(np.array(rows))          # uniqueness of spin-cancelling weights
assert sv[2] > 1e-2 and sv[3] < 1e-9 and np.allclose(vt[3]/vt[3].sum(), g/12, atol=1e-8)
for _ in range(5):                                  # weights survive Ip.Id and Q
    x = rng.normal(size=4)
    assert abs(g@numeric(x[0]*SP+x[1]*SD+x[2]*PD+x[3]*Q)[0]) < 1e-10
for b in (1e-2, 1e-3):                              # expansion is good up to third order
    assert abs(numeric(SP+b*SD)[0][1] - (.25-b/2+b*b/2)) < b**3

# ---- Born-Oppenheimer electron (atomic units inside), basis exp(-x/2)L_j(x)P_k(eta), x=2p(xi-1)
def make_solver(nl, nk):
    x, w = roots_laguerre(nl+8); j = np.arange(nl); k = 2*np.arange(nk)
    L = np.array([eval_laguerre(i, x) for i in j])
    dL = np.array([-eval_genlaguerre(i-1, 1, x) if i else 0*x for i in j]) - L/2
    X1, X2, D1, D2 = (L*w*x)@L.T, (L*w*x*x)@L.T, (dL*w*x)@dL.T, (dL*w*x*x)@dL.T
    y, wy = roots_legendre(2*nk+4); nrm = np.sqrt(k+.5)
    P = np.array([eval_legendre(i, y) for i in k])*nrm[:, None]
    Y2 = (P*wy*y*y)@P.T; I1, I2 = np.eye(nl), np.eye(nk)
    def solve(R):
        E = -1.1
        for _ in range(2):
            p = R*np.sqrt(-E/2)
            H = 2/R**2*(np.kron(4*p*D1+D2, I2)+np.kron(I1, np.diag(k*(k+1.)))) - 4/R*np.kron(I1+X1/(2*p), I2)
            S = np.kron(I1+X1/p+X2/(4*p*p), I2) - np.kron(I1, Y2)
            ev, vec = eigh(H, S, subset_by_index=[0, 0]); E = ev[0]
        C = vec[:, 0].reshape(nl, nk); psi = (C@nrm).sum()
        cusp = (2*p*(-(j+.5))@C@nrm - (C@(nrm*k*(k+1)/2)).sum())/(R*psi)
        return E+1/R, psi**2/(2*np.pi*(R/2)**3/(2*p)), cusp
    return solve
solve, big = make_solver(24, 10), make_solver(32, 12)
for R in (0.7, 2.0, 5.0):
    a, b = solve(R), big(R)
    assert abs(a[0]-b[0]) < 1e-8 and abs(a[1]/b[1]-1) < 1e-5
U2, rho2, cusp2 = solve(2.0)
assert abs(cusp2+1) < 1e-5
assert abs(big(12.0)[1]*2*np.pi-1) < 3e-3           # polarization and overlap remain at R=12
bas = [[l, [a0*2.5**i, 1.0]] for l, a0, nn in ((0, .02, 22), (1, .06, 8), (2, .15, 5), (3, .4, 3)) for i in range(nn)]
mol = gto.M(atom='H 0 0 0; H 0 0 2.0', unit='Bohr', charge=1, spin=1, basis={'H': bas}, verbose=0)
so, uo = eigh(mol.intor('int1e_ovlp')); Xo = uo[:, so > 1e-9]/np.sqrt(so[so > 1e-9])
eg, vg = eigh(Xo.T@(mol.intor('int1e_kin')+mol.intor('int1e_nuc'))@Xo)
rho_g = (mol.eval_gto('GTOval_sph', np.zeros((1, 3)))[0]@Xo@vg[:, 0])**2
assert -1e-8 < eg[0]+0.5-U2 < 5e-5 and abs(rho_g/rho2-1) < 3e-3   # Gaussians lack the cusp

# ---- vibration
m_d = pc['deuteron mass'][0]; mu = m_p*m_d/(m_p+m_d)/m_e
dR = 0.05; Rg = 0.7 + dR*np.arange(87)
dat = np.array([solve(R) for R in Rg]); dd = np.subtract.outer(np.arange(87), np.arange(87))
T = np.where(dd == 0, np.pi**2/3, 2.0*(-1.0)**dd/np.maximum(dd*dd, 1))/(2*mu*dR**2)
ev, chi = eigh(T+np.diag(dat[:, 0])); ev1 = eigh(T+np.diag(dat[:, 0]+1/(mu*Rg**2)))[0]
rho_v = (chi[:, :2]**2).T@dat[:, 1]; R_v = (chi[:, :2]**2).T@Rg
Rf = np.linspace(Rg[0], Rg[-1], 8001); hf_ = Rf[1]-Rf[0]
ef, cf = eigh_tridiagonal(CubicSpline(Rg, dat[:, 0])(Rf)+1/(mu*hf_**2), np.full(8000, -.5/(mu*hf_**2)),
                          select='i', select_range=(0, 1))
assert np.allclose(ef, ev[:2], atol=3e-7, rtol=0)
assert np.allclose((cf**2).T@CubicSpline(Rg, dat[:, 1])(Rf), rho_v, rtol=1e-5)

# ---- worked example in SI
a0, Eh = pc['Bohr radius'][0], pc['Hartree energy'][0]
ge, muB, muN = abs(pc['electron g factor'][0]), pc['Bohr magneton'][0], pc['nuclear magneton'][0]
gp = 2*pc['proton mag. mom. to nuclear magneton ratio'][0]; gd = pc['deuteron mag. mom. to nuclear magneton ratio'][0]
K = 2/3*mu_0*ge*muB*muN/h
fH = K*gp/(np.pi*a0**3)/1e6
assert 1400 < fH < 1440                             # rough known size of the hydrogen splitting
E4, E5 = K*gp*rho_v/a0**3/1e6, K*gd*rho_v/a0**3/1e6
fsa = (ev[1]-ev[0])*Eh/h; det = np.min(np.abs(ev1[:4]-ev[0]-(ev[1]-ev[0])/2))*Eh/h
assert E4[0]*1e6/det < 1e-4
dl, W, off, sh = check_pair(E4[0], E5[0], E4[1], E5[1])
assert W[1, 2] < 1e-12
nm = ['J=2', 'J=1+', 'J=1-', 'J=0']
print(f"dimension of commutant of J = {ncomm}")
print(f"g_e = {ge:.6f}, g_p = {gp:.6f}, g_d = {gd:.6f}, g_p/g_d = {gp/gd:.5f}")
print(f"mu_B = {muB:.6e} J/T, mu_N = {muN:.6e} J/T")
print(f"a0 = {a0:.6e} m, E_h = {Eh:.6e} J, nuclear reduced mass = {mu:.4f} m_e")
print(f"K = (2/3) mu0 ge muB muN/h = {K:.6e} Hz m^3")
print(f"H atom, fixed proton: rho = {1/(np.pi*a0**3):.5e} m^-3, K gp rho = {fH:.2f} MHz")
print(f"R = 2 a0: U = {U2*Eh:.7e} J (Gaussian basis {(eg[0]+.5)*Eh:.7e} J)")
print(f"R = 2 a0: rho = {rho2/a0**3:.5e} m^-3 (Gaussian basis {rho_g/a0**3:.5e} m^-3)")
print(f"R = 2 a0: cusp a0 dln(psi)/dr = {cusp2:.7f}")
for v in (0, 1):
    E, th, g4, g5, D = formula(E4[v], E5[v])
    print(f"v={v}: E = {ev[v]*Eh:.7e} J, <R> = {R_v[v]*a0*1e12:.3f} pm, <rho> = {rho_v[v]/a0**3:.5e} m^-3")
    print(f"v={v}: E4 = {E4[v]:.3f} MHz, E5 = {E5[v]:.3f} MHz, D = {D:.3f} MHz")
    print(f"v={v}: theta = {th:.6f} rad, sin^2 theta = {np.sin(th)**2:.6f}")
    for i in range(4):
        print(f"  v={v} {nm[i]}: E = {E[i]:.3f} MHz, gamma4 = {g4[i]:.5f}, gamma5 = {g5[i]:.5f}")
print(f"v=0 second-order E(1+) = {E4[0]/4-E5[0]/2+E5[0]**2/(2*E4[0]):.3f} MHz")
print(f"E4'-E4 = {E4[1]-E4[0]:.3f} MHz, E5'-E5 = {E5[1]-E5[0]:.3f} MHz")
print(f"f_sa (0,0)->(1,0) = {fsa/1e12:.4f} THz = {fsa/clight/100:.2f} cm^-1")
print(f"wavelength of each of two equal photons = {2*clight/fsa*1e6:.4f} um")
print(f"smallest N=1 detuning = {det/1e12:.3f} THz, E4/detuning = {E4[0]*1e6/det:.2e}")
for i in range(4):
    print(f"  line {nm[i]}: shift = {dl[i]:.3f} MHz, shift/f_sa = {dl[i]*1e6/fsa:.3e}, strength = {W[i, i]:.4f}")
print(f"(5,3,3,1)/12 mean shift, abs = {abs(g@dl/12):.6f} MHz; unweighted mean = {dl.mean():.3f} MHz")
eps = 0.01; a2, b2 = E4[1]*(1-eps), E5[1]*(1+eps)
dm, Wm, offm, shm = check_pair(E4[0], E5[0], a2, b2)
print(f"model asymmetry eps = {eps}: E4' = {a2:.3f} MHz, E5' = {b2:.3f} MHz")
print(f"model delta = {formula(a2, b2)[1]-formula(E4[0], E5[0])[1]:.4e} rad, weak strength = {Wm[1, 2]:.3e}")
print("model strong shifts (2,1+,1-,0) = " + ", ".join(f"{x:.3f}" for x in dm) + " MHz")
print(f"model weak shifts: 1- to 1+ {shm[1, 2]:.3f} MHz, 1+ to 1- {shm[2, 1]:.3f} MHz")
print(f"model strong-line intensity centroid offset = {offm*1e6:.2f} Hz")
print("ALL CHECKS PASSED")
```

Printed output:

```
dimension of commutant of J = 6
g_e = 2.002319, g_p = 5.585695, g_d = 0.857438, g_p/g_d = 6.51440
mu_B = 9.274010e-24 J/T, mu_N = 5.050784e-27 J/T
a0 = 5.291772e-11 m, E_h = 4.359745e-18 J, nuclear reduced mass = 1223.8992 m_e
K = (2/3) mu0 ge muB muN/h = 1.185829e-22 Hz m^3
H atom, fixed proton: rho = 2.14806e+30 m^-3, K gp rho = 1422.81 MHz
R = 2 a0: U = -2.6273313e-18 J (Gaussian basis -2.6273244e-18 J)
R = 2 a0: rho = 1.41492e+30 m^-3 (Gaussian basis 1.41452e+30 m^-3)
R = 2 a0: cusp a0 dln(psi)/dr = -1.0000000
v=0: E = -2.6075232e-18 J, <R> = 108.714 pm, <rho> = 1.39975e+30 m^-3
v=0: E4 = 927.149 MHz, E5 = 142.323 MHz, D = 879.333 MHz
v=0: theta = 0.115471 rad, sin^2 theta = 0.013274
  v=0 J=2: E = 302.949 MHz, gamma4 = 0.25000, gamma5 = 0.50000
  v=0 J=1+: E = 172.298 MHz, gamma4 = 0.23673, gamma5 = -0.33151
  v=0 J=1-: E = -707.034 MHz, gamma4 = -0.73673, gamma5 = -0.16849
  v=0 J=0: E = 89.464 MHz, gamma4 = 0.25000, gamma5 = -1.00000
v=1: E = -2.5695106e-18 J, <R> = 114.881 pm, <rho> = 1.36766e+30 m^-3
v=1: E4 = 905.892 MHz, E5 = 139.060 MHz, D = 859.172 MHz
v=1: theta = 0.115471 rad, sin^2 theta = 0.013274
  v=1 J=2: E = 296.003 MHz, gamma4 = 0.25000, gamma5 = 0.50000
  v=1 J=1+: E = 168.348 MHz, gamma4 = 0.23673, gamma5 = -0.33151
  v=1 J=1-: E = -690.824 MHz, gamma4 = -0.73673, gamma5 = -0.16849
  v=1 J=0: E = 87.413 MHz, gamma4 = 0.25000, gamma5 = -1.00000
v=0 second-order E(1+) = 171.549 MHz
E4'-E4 = -21.257 MHz, E5'-E5 = -3.263 MHz
f_sa (0,0)->(1,0) = 57.3683 THz = 1913.60 cm^-1
wavelength of each of two equal photons = 10.4515 um
smallest N=1 detuning = 27.369 THz, E4/detuning = 3.39e-05
  line J=2: shift = -6.946 MHz, shift/f_sa = -1.211e-07, strength = 5.0000
  line J=1+: shift = -3.950 MHz, shift/f_sa = -6.886e-08, strength = 3.0000
  line J=1-: shift = 16.210 MHz, shift/f_sa = 2.826e-07, strength = 3.0000
  line J=0: shift = -2.051 MHz, shift/f_sa = -3.575e-08, strength = 1.0000
(5,3,3,1)/12 mean shift, abs = 0.000000 MHz; unweighted mean = 0.816 MHz
model asymmetry eps = 0.01: E4' = 896.833 MHz, E5' = 140.451 MHz
model delta = 2.4391e-03 rad, weak strength = 1.785e-05
model strong shifts (2,1+,1-,0) = -8.515, -6.551, 22.645, -5.706 MHz
model weak shifts: 1- to 1+ 872.782 MHz, 1+ to 1- -856.688 MHz
model strong-line intensity centroid offset = -23.94 Hz
ALL CHECKS PASSED
```
